# Current-direction-dependent stability of a conductor edge with anisotropic mobility: verification in Python

```python
"""Current-driven stability of a conductor edge with orientation-dependent mobility.

Result under test, for a ripple exp(i k x + w t) on the flat edge y = 0:
    w = Omega*M0*( m*F*k^2 + i*F*k*|k| - Omega*g*k^4 )
Omega: atomic volume; M0: edge mobility; m: d(ln M)/d(theta) at the flat edge;
F: force on an edge atom along +x; g: edge stiffness; metal lies at y < h(x,t).
Thus m*F > 0 destabilises long waves and the reversed current damps them.
Solver units: Omega*M0 = 1, period 2*pi, gamma = Omega*g.
The solver treats a strip with two edges; a very wide strip isolates each edge.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import minimize_scalar, brentq

N = 21
x = 2 * np.pi * np.arange(N) / N
modes = np.fft.fftfreq(N, 1 / N)
waves = modes[1:]
phase = np.exp(1j * np.outer(x, waves))
CONTRAST = 1.0      # mobility contrast of the fourfold model law


def ddx(f):
    return np.fft.ifft(1j * modes * np.fft.fft(f)).real


def mobility(theta, tilt):
    """Fourfold mobility divided by its value on the flat edge."""
    return ((1 + CONTRAST * np.cos(2 * (theta + tilt))**2)
            / (1 + CONTRAST * np.cos(2 * tilt)**2))


def log_slope(tilt):
    return (-2 * CONTRAST * np.sin(4 * tilt)
            / (1 + CONTRAST * np.cos(2 * tilt)**2))


def tangential_fields(shape, width):
    """Field along both deformed edges for unit mean field.

    The stream function is harmonic and constant on each edge."""
    a = np.abs(waves)
    heights = (shape[0], -width + shape[1])
    blocks = []
    for y in heights:
        upper = phase * np.exp(np.outer(y, a))
        lower = phase * np.exp(-np.outer(y + width, a))
        blocks.append((upper, lower))
    one, zero = np.ones((N, 1)), np.zeros((N, 1))
    matrix = np.vstack([np.hstack([*blocks[0], -one, zero]),
                        np.hstack([*blocks[1], zero, -one])])
    coef = np.linalg.solve(matrix, -np.concatenate(shape).astype(complex))
    cu, cl = coef[:N - 1], coef[N - 1:2 * N - 2]
    fields = []
    for (upper, lower), edge in zip(blocks, shape):
        ex = 1 + (upper @ (a * cu) - lower @ (a * cl)).real
        ey = -(upper @ (1j * waves * cu) + lower @ (1j * waves * cl)).real
        slope = ddx(edge)
        fields.append((ex + slope * ey) / np.sqrt(1 + slope**2))
    return fields


def velocity(shape, width, force, gamma, tilt, mirror=1):
    """Full nonlinear edge velocities; mirror=-1 reflects the lower mobility."""
    fields = tangential_fields(shape, width)
    result = []
    for edge, field, side, flip in zip(shape, fields, (1, -1), (1, mirror)):
        slope = ddx(edge)
        stretch = np.sqrt(1 + slope**2)
        mu = -side * gamma * ddx(slope) / stretch**3
        current = (mobility(flip * np.arctan(slope), tilt)
                   * (force * field - ddx(mu) / stretch))
        result.append(-side * ddx(current))
    return np.array(result)


def response(k, width, force, gamma, tilt, mirror=1):
    """2 x 2 complex growth matrix from small ripples in the nonlinear solver."""
    eps, columns = 1e-4, []
    for edge in (0, 1):
        shape = np.zeros((2, N))
        shape[edge] = eps * np.cos(k * x)
        args = (width, force, gamma, tilt, mirror)
        diff = (velocity(shape, *args) - velocity(-shape, *args)) / (2 * eps)
        columns.append(2 * np.fft.fft(diff, axis=1)[:, k] / N)
    return np.array(columns).T


# One isolated edge: several orientations, both current signs.
gamma0, far = 0.12, 40.0
worst = 0.0
for tilt in np.radians([-22.5, 10.0, 22.5, 0.0]):
    for force in (1.0, -1.0):
        for k in range(1, 5):
            found = response(k, far, force, gamma0, tilt)[0, 0]
            law = force * k**2 * (log_slope(tilt) + 1j) - gamma0 * k**4
            worst = max(worst, abs(found - law) / k**4)
assert worst < 1e-5

# Two mobile edges, and one mobile edge facing an immobile one.
tilt = np.radians(-22.5)
m = log_slope(tilt)
worst_strip = 0.0
for width in (0.5, 1.5):
    c, s = 1 / np.tanh(width), 1 / np.sinh(width)
    for force in (1.0, -1.0):
        for mirror in (1, -1):
            matrix = response(1, width, force, gamma0, tilt, mirror)
            found = np.linalg.eigvals(matrix)
            for sign in (1, -1):
                if mirror == 1:
                    drive = 1j * c + sign * np.emath.sqrt(m**2 - s**2)
                else:
                    drive = m + 1j * (c + sign * s)
                law = force * drive - gamma0
                worst_strip = max(worst_strip, np.min(abs(found - law)))
            assert abs(matrix[0, 0].real - (force * m - gamma0)) < 1e-5
assert worst_strip < 1e-5

# Nonlinear time evolution from a mixed ripple, under both current directions.
start = 1e-5 * sum(np.cos(k * x + k**2) for k in (1, 2, 3))
duration, evolution = 0.5, {}
for force in (1.0, -1.0):
    def rhs(t, h):
        return velocity(np.array([h, 0 * h]), far, force, gamma0, tilt)[0]
    step = 1e-6
    jac = np.array([(rhs(0, step * e) - rhs(0, -step * e)) / (2 * step)
                    for e in np.eye(N)]).T
    run = solve_ivp(rhs, (0, duration), start, method="Radau", jac=jac,
                    rtol=1e-7, atol=1e-12)
    assert run.success
    ratio = (abs(np.fft.fft(run.y[:, -1])[1:4])
             / abs(np.fft.fft(start)[1:4]))
    for k in ((1, 2, 3) if force > 0 else (1, 2)):
        law = np.exp((force * m * k**2 - gamma0 * k**4) * duration)
        assert abs(ratio[k - 1] / law - 1) < 0.01
    assert np.all(ratio > 1) if force > 0 else np.all(ratio < 1)
    evolution[force] = ratio

# Worked example: rough copper test-line parameters, in nm, eV, s, K.
temperature, use_temperature = 573.0, 378.0
j_MA_cm2, resistivity_uohm_cm = 2.0, 4.0
z_eff, omega_at, stiffness = -5.0, 0.0118, 10.0
site_density, d0_cm2_s, activation = 15.0, 0.01, 0.9
width_nm, thickness_nm = 1000.0, 200.0
kB = const.k / const.e
field_V_cm = j_MA_cm2 * resistivity_uohm_cm
force_size = abs(z_eff) * field_V_cm * 1e-7
gamma = omega_at * stiffness


def diffusivity(T):
    return d0_cm2_s * np.exp(-activation / (kB * T))


def edge_mobility(T):
    return site_density * diffusivity(T) * 1e14 / (kB * T)


M0 = edge_mobility(temperature)
kc = np.sqrt(m * force_size / gamma)
kmax = kc / np.sqrt(2)
lambda_c, lambda_max = 2 * np.pi / kc, 2 * np.pi / kmax
growth = M0 * (m * force_size)**2 / (4 * stiffness)


def solved_matrix(wavelength, sign):
    length = wavelength / (2 * np.pi)
    scaled_gamma = gamma / (force_size * length**2)
    matrix = response(1, width_nm / length, sign, scaled_gamma, tilt)
    return matrix * omega_at * M0 * force_size / length**2


def solved_growth(wavelength, sign=1):
    return solved_matrix(wavelength, sign)[0, 0].real


best = minimize_scalar(lambda w: -solved_growth(w) / growth,
                       bounds=(0.8 * lambda_c, 3 * lambda_c), method="bounded",
                       options={"xatol": 1e-3})
assert abs(best.x / lambda_max - 1) < 2e-3
assert abs(-best.fun - 1) < 1e-4
edge_of_band = brentq(solved_growth, 0.7 * lambda_c, 1.3 * lambda_c)
assert abs(edge_of_band / lambda_c - 1) < 1e-4
reverse_growth = solved_growth(lambda_max, -1)
assert abs(reverse_growth / growth + 3) < 1e-3

# Coupling of the two edges at the fastest wavelength.
csch = 1 / np.sinh(kmax * width_nm)
coupled = omega_at * M0 * (force_size * kmax**2 * np.sqrt(m**2 - csch**2)
                           - gamma * kmax**4)
solved_coupled = max(np.linalg.eigvals(solved_matrix(lambda_max, 1)).real)
assert abs(solved_coupled - coupled) < 1e-5 * growth
upper_wavelength = 2 * np.pi * width_nm / np.arcsinh(1 / abs(m))
drift_nm_h = -omega_at * M0 * force_size * kmax * 3600

# Stress: solve the elastic half-plane under tension with a rippled free edge.
X, Y, A, B = sp.symbols("X Y A B", real=True)
K, tension, amp = sp.symbols("K tension amp", positive=True)
airy = (A + B * Y) * sp.exp(K * Y) * sp.cos(K * X)
normal = sp.diff(airy, X, 2).subs({Y: 0, X: 0})
shear = (-sp.diff(airy, X, Y)
         - tension * sp.diff(amp * sp.cos(K * X), X)).subs(
             {Y: 0, X: sp.pi / (2 * K)})
constants_found = sp.solve([normal, shear], [A, B], dict=True)[0]
edge_stress = sp.diff(airy, Y, 2).subs(constants_found).subs({Y: 0, X: 0})
assert sp.simplify(edge_stress + 2 * K * tension * amp) == 0
stress_MPa, young_GPa = 100.0, 120.0
energy_density = (2 * (stress_MPa * 1e6)**2 / (young_GPa * 1e9)
                  * 1e-27 / const.e)
stress_fraction = omega_at**2 * M0 * energy_density * kmax**3 / growth
stress_reverse = ((omega_at * energy_density)**2
                  / (4 * m * force_size * gamma))
assert stress_reverse < 1

# Heat: temperature ripple at an insulated edge, without substrate heat loss.
grid = np.linspace(-20, 0, 200)
heat = solve_bvp(lambda y, t: np.array([t[1], t[0] + 2 * np.exp(y)]),
                 lambda left, right: np.array([left[0], right[1]]),
                 grid, np.zeros((2, grid.size)), tol=1e-6)
assert heat.success and abs(heat.sol(0)[0] + 1) < 1e-4
conductivity, transport_heat = 380.0, 0.9
heating = resistivity_uohm_cm * 1e-8 * (j_MA_cm2 * 1e10)**2
heat_drive = (transport_heat / temperature
              * heating / conductivity * 1e-18)
heat_fraction = omega_at * M0 * heat_drive * kmax / growth


def reversed_with_heat(k):
    return heat_drive * k - m * force_size * k**2 - gamma * k**4


k_heat = brentq(reversed_with_heat, 1e-9, kc)
heat_crossover_um = 2 * np.pi / k_heat / 1000

# Ripples across the film thickness: drive divided by capillary damping.
kz = np.pi / thickness_nm
kx = np.linspace(0.01, 5, 5000) * kz
thickness_ratio = np.max(m * force_size * kx**2 / (gamma * (kx**2 + kz**2)**2))
assert abs(thickness_ratio / (kc**2 / (4 * kz**2)) - 1) < 1e-4
assert thickness_ratio < 1

day, year = const.day, const.year
use_growth = growth * edge_mobility(use_temperature) / M0

print("TESTS (solver units)")
print(f"largest one-edge error / k^4: {worst:.1e}")
print(f"largest two-edge error: {worst_strip:.1e}")
print(f"model gamma: {gamma0:.2f}; evolution time: {duration:.1f}")
print("amplitude ratios, modes 1-3, m*F > 0:",
      " ".join(f"{r:.3f}" for r in evolution[1.0]))
print("amplitude ratios, modes 1-3, m*F < 0:",
      " ".join(f"{r:.2e}" for r in evolution[-1.0]))
print("INPUTS (rough copper test line)")
print(f"temperature: {temperature:.0f} K")
print(f"current density: {j_MA_cm2:.1f} MA/cm2")
print(f"resistivity: {resistivity_uohm_cm:.1f} uohm cm")
print(f"effective charge number: {z_eff:.1f}")
print(f"atomic volume: {omega_at:.4f} nm3")
print(f"edge stiffness: {stiffness:.1f} eV/nm2")
print(f"surface site density: {site_density:.1f} nm^-2")
print(f"diffusion prefactor: {d0_cm2_s:.3f} cm2/s")
print(f"activation energy: {activation:.2f} eV")
print(f"line width: {width_nm:.0f} nm; thickness: {thickness_nm:.0f} nm")
print(f"mobility contrast: {CONTRAST:.1f}")
print(f"edge tilt parameter: {np.degrees(tilt):.1f} degrees")
print("RESULTS")
print(f"log mobility slope m: {m:.4f} per rad")
print(f"field magnitude: {field_V_cm:.2f} V/cm")
print(f"force magnitude: {force_size:.3e} eV/nm")
print(f"destabilising field sign along x: {np.sign(m * z_eff):+.0f}")
print(f"surface diffusivity: {diffusivity(temperature):.3e} cm2/s")
print(f"edge mobility M0: {M0:.3e} 1/(eV s)")
print(f"capillary coefficient Omega*g: {gamma:.4f} eV nm")
print(f"critical wavenumber: {kc:.3e} 1/nm")
print(f"critical wavelength: {lambda_c:.1f} nm")
print(f"fastest wavelength: {lambda_max:.1f} nm")
print(f"fastest wavelength from solver: {best.x:.1f} nm")
print(f"largest growth rate: {growth:.3e} 1/s")
print(f"growth time: {1 / growth / day:.2f} days")
print(f"reversed-current rate / growth rate: {reverse_growth / growth:.4f}")
print(f"reversed-current decay time: {-1 / reverse_growth / day:.2f} days")
print(f"ripple drift along force: {drift_nm_h:.2f} nm/h")
print(f"two-edge upper wavelength: {upper_wavelength:.0f} nm")
print(f"growth time at {use_temperature:.0f} K, same force: "
      f"{1 / use_growth / year:.0f} years")
print("NEGLECTED EFFECTS")
print(f"two-edge coupling, growth change: {coupled / growth - 1:.2e}")
print(f"stress: {stress_MPa:.0f} MPa; Young modulus: {young_GPa:.0f} GPa")
print(f"stress term / growth rate: {stress_fraction:.4f}")
print(f"stress ratio, reversed current (stable < 1): {stress_reverse:.2e}")
print(f"thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"heat of transport: {transport_heat:.2f} eV")
print(f"Joule heating: {heating:.2e} W/m3")
print(f"heat term / growth rate: {heat_fraction:.4f}")
print(f"reversed-current heat crossover (isolated half-plane, no heat loss): {heat_crossover_um:.0f} um")
print(f"thickness-ripple drive / damping: {thickness_ratio:.4f}")
print("PASS")
```

It prints:

```
TESTS (solver units)
largest one-edge error / k^4: 5.6e-08
largest two-edge error: 8.5e-08
model gamma: 0.12; evolution time: 0.5
amplitude ratios, modes 1-3, m*F > 0: 1.834 5.511 3.127
amplitude ratios, modes 1-3, m*F < 0: 4.84e-01 2.66e-02 1.92e-05
INPUTS (rough copper test line)
temperature: 573 K
current density: 2.0 MA/cm2
resistivity: 4.0 uohm cm
effective charge number: -5.0
atomic volume: 0.0118 nm3
edge stiffness: 10.0 eV/nm2
surface site density: 15.0 nm^-2
diffusion prefactor: 0.010 cm2/s
activation energy: 0.90 eV
line width: 1000 nm; thickness: 200 nm
mobility contrast: 1.0
edge tilt parameter: -22.5 degrees
RESULTS
log mobility slope m: 1.3333 per rad
field magnitude: 8.00 V/cm
force magnitude: 4.000e-06 eV/nm
destabilising field sign along x: -1
surface diffusivity: 1.214e-10 cm2/s
edge mobility M0: 3.687e+06 1/(eV s)
capillary coefficient Omega*g: 0.1180 eV nm
critical wavenumber: 6.723e-03 1/nm
critical wavelength: 934.6 nm
fastest wavelength: 1321.7 nm
fastest wavelength from solver: 1321.7 nm
largest growth rate: 2.622e-06 1/s
growth time: 4.41 days
reversed-current rate / growth rate: -3.0000
reversed-current decay time: 1.47 days
ripple drift along force: -2.98 nm/h
two-edge upper wavelength: 9065 nm
growth time at 378 K, same force: 97 years
NEGLECTED EFFECTS
two-edge coupling, growth change: -1.67e-04
stress: 100 MPa; Young modulus: 120 GPa
stress term / growth rate: 0.0219
stress ratio, reversed current (stable < 1): 5.99e-05
thermal conductivity: 380 W/(m K)
heat of transport: 0.90 eV
Joule heating: 1.60e+13 W/m3
heat term / growth rate: 0.0052
reversed-current heat crossover (isolated half-plane, no heat loss): 507 um
thickness-ripple drive / damping: 0.0458
PASS
```
